**Charge order and inversion symmetry in a LuFe2O4-type bilayer stack**

The program enumerates 486 arrangements of Fe2+ and Fe3+ with a tripled in-plane cell of area S and two bilayers per period; d is the bilayer thickness and L the bilayer spacing. A search over the parent point operations and translations asserts that no parallel polar stack has inversion, while 54 of 162 antiparallel and 54 of 162 charged stacks do. Full ionic sums assert that, in this family, twice the polarization is a quantum precisely when inversion is present. For the charged example, two cell cuts give +26.06 and -26.06 uC/cm2 for the same nonpolar crystal, whereas parallel bilayers give ed/(2SL) = 7.56 uC/cm2. Site sums test the diffraction contrasts, and Ewald sums test the charged-sheet energy differences between classes to within 1%. At a rough relative permittivity of 10, the charged class lies about 52 meV per Fe above the parallel class, so point charges alone do not explain a charged stack. A series-circuit calculation shows that blocking contacts can raise the apparent permittivity from 10 to about 100000 at 1 kHz.

## Numerical verification

```python
"""Charge order versus polarity in a LuFe2O4-type stack of Fe bilayers.

Result under test: among charge-ordered arrangements with a tripled in-plane
cell and two bilayers per period, parallel polar bilayers are always polar,
while one third of the charged-bilayer arrangements and one third of the
antiparallel ones keep inversion symmetry and are nonpolar.
Symbols: a, c hexagonal lattice lengths; z_fe Fe height / c; d bilayer
thickness; L bilayer spacing; S area of the tripled in-plane cell;
label k = 6 Q.T mod 6 for parent lattice vector T, Q = (1/3,1/3,3/2).
An arrangement is a list of 12 bits (1 = Fe3+, 0 = Fe2+): six sites T+(0,0,z)
followed by six sites T-(0,0,z). Lengths are in nm until converted to SI.
"""
import itertools
import numpy as np
from scipy.constants import e, epsilon_0, k as k_boltzmann, pi
from scipy.special import erfc

# Rough typical parameters
a, c, z_fe = 0.344, 2.53, 0.215
z_oxygen = (0.292, 0.128)
eps_r = 10.0
resistivity = 1.0             # ohm m
field = 1.0e6                 # V/m
frequency = 1.0e3             # Hz
sample_length = 1.0e-3        # m
contact_width = 50.0e-9       # m, each of two contacts
heat_capacity = 3.0e6         # J/(m3 K)
temperature = 300.0           # K

hex_cell = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
Q = np.array([1 / 3, 1 / 3, 3 / 2])
parent = np.array([[2, 1, 1], [-1, 1, 1], [-1, -2, 1]]) / 3
super_hex = np.array([[2, 1, 0], [-1, 1, 0], [1 / 3, -1 / 3, 2 / 3]])
super_cell = super_hex @ hex_cell
volume = abs(np.linalg.det(super_cell))
S = 3 * np.sqrt(3) / 2 * a**2
L = c / 3
d = (2 * z_fe - 1 / 3) * c
assert np.isclose(volume, 2 * S * L)


def label(vectors):
    raw = 6 * (vectors @ Q)
    assert np.allclose(raw, np.round(raw), atol=1e-8)
    return np.round(raw).astype(int) % 6


cells = np.arange(6)[:, None] * parent[2]
assert np.array_equal(label(cells), np.arange(6))
assert np.all(label(super_hex) == 0)
up = np.array([0, 0, z_fe])
sites = np.vstack([cells + up, cells - up])

# Assign layers from the actual heights
height3 = 3 * sites[:, 2]
bilayer = np.floor(height3).astype(int) % 2
is_upper = (height3 - np.floor(height3)) > 0.5
layer = 2 * bilayer + np.where(is_upper, 0, 1)   # U0, L0, U1, L1
assert np.all(np.bincount(layer) == 3)

# Enumerate every neutral filling, then keep one or two Fe3+ per layer
fillings = []
for chosen in itertools.combinations(range(12), 6):
    bits = np.zeros(12, dtype=int)
    bits[list(chosen)] = 1
    fillings.append(bits)
fillings = np.array(fillings)
counts = np.array([fillings[:, layer == n].sum(axis=1) for n in range(4)]).T
keep = np.all((counts == 1) | (counts == 2), axis=1)
patterns, counts = fillings[keep], counts[keep]
dipole_sign = np.array([counts[:, 0] - counts[:, 1],
                        counts[:, 2] - counts[:, 3]]).T
parallel = dipole_sign[:, 0] * dipole_sign[:, 1] > 0
antiparallel = dipole_sign[:, 0] * dipole_sign[:, 1] < 0
charged = np.all(dipole_sign == 0, axis=1)
classes = {"parallel": parallel, "antiparallel": antiparallel,
           "charged": charged}
assert len(patterns) == 486
assert all(mask.sum() == 162 for mask in classes.values())

# Search all 12 parent point operations with all distinct translations
three = np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]])
two = np.array([[0, 1, 0], [1, 0, 0], [0, 0, -1]])
operations = [sign * np.linalg.matrix_power(three, n) @ m
              for sign in (1, -1) for n in range(3)
              for m in (np.eye(3, dtype=int), two)]
grid = np.array(list(itertools.product(range(6), repeat=3))) @ parent
source_label = label(grid)
present = np.zeros((len(patterns), 12), dtype=bool)
for number, operation in enumerate(operations):
    image_label = label(grid @ operation.T)
    swaps = operation[2, 2] < 0
    for shift in range(6):
        pairs = set()
        for row in (0, 1):
            new_row = 1 - row if swaps else row
            pairs.update(zip(6 * row + source_label,
                             6 * new_row + (image_label + shift) % 6))
        pairs = np.array(list(pairs))
        same = patterns[:, pairs[:, 0]] == patterns[:, pairs[:, 1]]
        present[:, number] |= np.all(same, axis=1)
traces = np.array([np.trace(operation) for operation in operations])
group_order = present.sum(axis=1)
polar_dimension = present @ traces / group_order
inversion_number = next(n for n, operation in enumerate(operations)
                        if np.array_equal(operation, -np.eye(3)))
centric = present[:, inversion_number]
assert np.array_equal(np.isclose(polar_dimension, 0), centric)
assert centric[parallel].sum() == 0
assert centric[antiparallel].sum() == 54
assert centric[charged].sum() == 54

# The row rule is compared with the geometric search
k_values = np.arange(6)
row_rule = np.zeros((len(patterns), 6), dtype=bool)
for s in range(6):
    row_rule[:, s] = np.all(patterns[:, :6]
                           == patterns[:, 6 + (s - k_values) % 6], axis=1)
assert np.array_equal(row_rule.any(axis=1), centric)
assert not row_rule[charged][:, 0::2].any()
assert not row_rule[antiparallel][:, 1::2].any()

# Polarization from all ions, with integer valences
other_moment = 3 * cells.sum(axis=0)
for z_o in z_oxygen:
    for sign in (1, -1):
        other_moment += -2 * (cells + [0, 0, sign * z_o]).sum(axis=0)
moments = (2 + patterns) @ sites + other_moment
fractions = moments @ np.linalg.inv(super_hex)
twice = 2 * fractions
quantized = np.all(np.abs(twice - np.round(twice)) < 1e-7, axis=1)
assert np.array_equal(quantized, centric)


def ewald_matrix(lattice, positions, alpha):
    """Periodic Coulomb matrix, zero macroscopic field, neutral cells."""
    fractional = (positions @ np.linalg.inv(lattice)) % 1.0
    points = fractional @ lattice
    delta = points[:, None, :] - points[None, :, :]
    n_sites = len(points)
    matrix = np.zeros((n_sites, n_sites))
    for n in itertools.product(range(-4, 5), range(-4, 5), range(-3, 4)):
        distance = np.linalg.norm(delta + np.array(n) @ lattice, axis=2)
        nonzero = distance > 1e-9
        safe = np.where(nonzero, distance, 1.0)
        matrix += np.where(nonzero, erfc(alpha * safe) / safe, 0.0)
    reciprocal = 2 * pi * np.linalg.inv(lattice).T
    n = np.array(list(itertools.product(range(-7, 8), range(-7, 8),
                                        range(-20, 21))))
    wave = n[np.any(n != 0, axis=1)] @ reciprocal
    square = np.sum(wave**2, axis=1)
    weight = np.exp(-square / (4 * alpha**2)) / square
    use = weight > 1e-18
    phase = np.exp(1j * points @ wave[use].T)
    cell_volume = abs(np.linalg.det(lattice))
    matrix += 4 * pi / cell_volume * ((phase * weight[use])
                                     @ phase.conj().T).real
    return matrix - 2 * alpha / np.sqrt(pi) * np.eye(n_sites)


# Check the Ewald routine on rock salt against a rapidly converging series
salt = np.array(list(itertools.product((0, 1), repeat=3)), dtype=float)
salt_charge = (-1.0) ** salt.sum(axis=1)
salt_matrix = ewald_matrix(2 * np.eye(3), salt, 1.5)
madelung = -0.5 * salt_charge @ salt_matrix @ salt_charge / 4
series = 12 * pi * sum(1 / np.cosh(pi / 2 * np.hypot(m, n))**2
                       for m in range(1, 20, 2) for n in range(1, 20, 2))
assert abs(madelung - series) < 1e-8

charges = patterns - 0.5
coulomb_ev_nm = e / (4 * pi * epsilon_0) * 1e9
energies = []
for alpha in (5.0, 6.0):
    matrix = ewald_matrix(super_cell, sites @ hex_cell, alpha)
    quadratic = np.einsum("pi,ij,pj->p", charges, matrix, charges)
    energies.append(0.5 * coulomb_ev_nm * quadratic / 12 / eps_r * 1000)
assert np.allclose(energies[0], energies[1], atol=1e-5)
energy = energies[0]           # meV per Fe
means = {name: energy[mask].mean() for name, mask in classes.items()}
sheet_lengths = {"parallel": d * (1 - d / L), "antiparallel": d,
                 "charged": L - d}
sheet_scale = (0.5**2 / S) * (e / epsilon_0 * 1e9) / (2 * eps_r) / 6 * 1000
sheet_gap = {name: sheet_scale * (length - sheet_lengths["parallel"])
             for name, length in sheet_lengths.items()}
for name in ("antiparallel", "charged"):
    # Discrete sites add an exponentially small correction to flat sheets.
    assert np.isclose(means[name] - means["parallel"], sheet_gap[name],
                      rtol=0.01)

# Representative patterns; the charged one has the largest point group
charged_best_order = group_order[charged & centric].max()
masks = {"parallel": parallel & (dipole_sign[:, 0] > 0),
         "antiparallel": antiparallel & centric,
         "charged": charged & centric & (group_order == charged_best_order)}
representative = {}
for name, mask in masks.items():
    indices = np.flatnonzero(mask)
    representative[name] = indices[np.argmin(energy[indices])]

# Polarization of parallel bilayers from intrabilayer charge transfer
to_micro = e * 1e18 * 100       # e/nm2 to uC/cm2
p_parallel = d / (2 * S * L) * to_micro
half_quantum = 1 / (2 * S) * to_micro
start = patterns[representative["parallel"]]
reversed_pattern = np.zeros(12, dtype=int)
for index in range(12):
    row, k_site = divmod(index, 6)
    reversed_pattern[6 * (1 - row) + (1 - k_site) % 6] = start[index]
change = ((start - reversed_pattern) @ sites)[2] / (2 / 3)
expected = 2 * p_parallel / (2 * half_quantum)
assert abs((change - expected) - round(change - expected)) < 1e-9

# Dipole per volume for cells cut at two successive Lu planes
cuts = {}
for name, index in representative.items():
    values = []
    for start_height in (0.0, L):
        heights = start_height + (sites[:, 2] * c - start_height) % (2 * L)
        values.append(charges[index] @ heights / volume * to_micro)
    cuts[name] = values
assert np.allclose(cuts["parallel"], p_parallel)
assert np.allclose(cuts["antiparallel"], 0, atol=1e-9)
assert np.isclose(sum(cuts["charged"]), 0, atol=1e-9)
assert np.isclose(abs(cuts["charged"][0]), half_quantum)


def intensity(index_hkl, selected):
    phase = np.exp(2j * pi * sites @ np.array(index_hkl))
    return np.abs(selected @ phase)**2


satellite = sum(intensity((1 / 3, 1 / 3, l), charges)
                for l in np.arange(0, 15, 1.5))
assert satellite.min() > 1e-3
contrast = {}
for l in (1.5, 4.5):
    angle = pi * l * d / c
    predicted = {"parallel": 0.0, "antiparallel": 4 * np.sin(angle)**2,
                 "charged": 4 * np.cos(angle)**2}
    for name, mask in classes.items():
        values = intensity((0, 0, l), charges[mask])
        assert np.allclose(values, predicted[name], atol=1e-9)
        contrast[name, l] = values[0]

# Effects outside the rigid, insulating model
primitive_volume = volume / 6
displacement_p = 5 * 0.001 / primitive_volume * to_micro
depolarizing = p_parallel * 0.01 / (epsilon_0 * eps_r) / 1e8
relaxation = epsilon_0 * eps_r * resistivity
leaked = field / resistivity / (2 * frequency) * 100
heating = field**2 / resistivity / heat_capacity * 1e-6


def apparent_permittivity(freq):
    omega = 2 * pi * freq
    bulk = (1 / resistivity + 1j * omega * epsilon_0 * eps_r) / (
        sample_length - 2 * contact_width)
    contacts = 1j * omega * epsilon_0 * eps_r / (2 * contact_width)
    total = 1 / (1 / bulk + 1 / contacts)
    return total.imag * sample_length / (omega * epsilon_0)


contact_formula = eps_r * sample_length / (2 * contact_width)
low_frequency = apparent_permittivity(frequency)
high_frequency = apparent_permittivity(1e9)
assert np.isclose(low_frequency, contact_formula, rtol=1e-3)
assert np.isclose(high_frequency, eps_r, rtol=0.01)

print(f"Rough inputs: a = {a} nm, c = {c} nm, z_Fe = {z_fe}")
print(f"Bilayer thickness d = {d:.4f} nm; spacing L = {L:.4f} nm")
print(f"Tripled in-plane area S = {S:.4f} nm2; volume = {volume:.4f} nm3")
print(f"Arrangements enumerated: {len(patterns)}")
for name, mask in classes.items():
    print(f"{name}: total {mask.sum()}, with inversion "
          f"{centric[mask].sum()}, polar {(~centric[mask]).sum()}")
print(f"Charged, inversion and group order 4: "
      f"{(charged & centric & (group_order == 4)).sum()}")
for name, index in representative.items():
    bits = "".join(map(str, patterns[index]))
    print(f"{name} example, k=0..5: f+ = {bits[:6]}, f- = {bits[6:]}")
    print(f"  point-group order {group_order[index]}, allowed P dimension "
          f"{polar_dimension[index]:.0f}, inversion s = "
          f"{np.flatnonzero(row_rule[index]).tolist()}")
    print(f"  c-axis cell dipole/volume, two cuts: {cuts[name][0]:.2f}, "
          f"{cuts[name][1]:.2f} uC/cm2")
print(f"Parallel-bilayer P = {p_parallel:.2f} uC/cm2")
print(f"Half quantum e/(2S) = {half_quantum:.2f} uC/cm2; "
      f"full quantum = {2 * half_quantum:.2f} uC/cm2")
print(f"Smallest summed (1/3,1/3,l) intensity, l=0 to 13.5: "
      f"{satellite.min():.3f} (charge units squared)")
for l in (1.5, 4.5):
    print(f"(0,0,{l}) charge intensity: parallel "
          f"{contrast['parallel', l]:.3f}, antiparallel "
          f"{contrast['antiparallel', l]:.3f}, charged "
          f"{contrast['charged', l]:.3f}")
print(f"Energies below use rough relative permittivity {eps_r:.0f}")
for name, mask in classes.items():
    print(f"{name}: mean above parallel mean "
          f"{means[name] - means['parallel']:.2f} meV/Fe; sheet formula "
          f"{sheet_gap[name]:.2f} meV/Fe")
    lowest = mask & (energy < energy[mask].min() + 1e-4)
    print(f"  lowest above enumerated minimum "
          f"{energy[mask].min() - energy.min():.2f} meV/Fe; "
          f"lowest patterns {lowest.sum()}, with inversion "
          f"{(lowest & centric).sum()}")
print(f"Charged example above enumerated minimum: "
      f"{energy[representative['charged']] - energy.min():.2f} meV/Fe")
print(f"Thermal energy at {temperature:.0f} K = "
      f"{k_boltzmann * temperature / e * 1000:.2f} meV")
print(f"P from 1 pm rigid Fe displacement = {displacement_p:.2f} uC/cm2")
print(f"Ideal open-circuit field of parallel state = {depolarizing:.2f} MV/cm")
print(f"Rough resistivity = {resistivity * 100:.0f} ohm cm; "
      f"relaxation time = {relaxation * 1e12:.1f} ps")
print(f"Test field = {field / 1e5:.0f} kV/cm; frequency = "
      f"{frequency / 1000:.0f} kHz")
print(f"Leakage charge per half cycle, constant field = "
      f"{leaked:.0f} uC/cm2")
print(f"Rough heat capacity = {heat_capacity / 1e6:.1f} J/(cm3 K); "
      f"heating rate = {heating:.2f} K/us")
print(f"Sample = {sample_length * 1000:.0f} mm; each blocking contact = "
      f"{contact_width * 1e9:.0f} nm")
print(f"Apparent relative permittivity at 1 kHz = {low_frequency:.0f}; "
      f"contact formula = {contact_formula:.0f}")
print(f"Apparent relative permittivity at 1 GHz = {high_frequency:.2f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Rough inputs: a = 0.344 nm, c = 2.53 nm, z_Fe = 0.215
Bilayer thickness d = 0.2446 nm; spacing L = 0.8433 nm
Tripled in-plane area S = 0.3074 nm2; volume = 0.5186 nm3
Arrangements enumerated: 486
parallel: total 162, with inversion 0, polar 162
antiparallel: total 162, with inversion 54, polar 108
charged: total 162, with inversion 54, polar 108
Charged, inversion and group order 4: 6
parallel example, k=0..5: f+ = 101101, f- = 010010
  point-group order 2, allowed P dimension 2, inversion s = []
  c-axis cell dipole/volume, two cuts: 7.56, 7.56 uC/cm2
antiparallel example, k=0..5: f+ = 110010, f- = 101001
  point-group order 2, allowed P dimension 0, inversion s = [0]
  c-axis cell dipole/volume, two cuts: -0.00, -0.00 uC/cm2
charged example, k=0..5: f+ = 110001, f- = 001110
  point-group order 4, allowed P dimension 0, inversion s = [3]
  c-axis cell dipole/volume, two cuts: 26.06, -26.06 uC/cm2
Parallel-bilayer P = 7.56 uC/cm2
Half quantum e/(2S) = 26.06 uC/cm2; full quantum = 52.11 uC/cm2
Smallest summed (1/3,1/3,l) intensity, l=0 to 13.5: 30.664 (charge units squared)
(0,0,1.5) charge intensity: parallel 0.000, antiparallel 0.774, charged 3.226
(0,0,4.5) charge intensity: parallel 0.000, antiparallel 3.836, charged 0.164
Energies below use rough relative permittivity 10
parallel: mean above parallel mean 0.00 meV/Fe; sheet formula 0.00 meV/Fe
  lowest above enumerated minimum 0.00 meV/Fe; lowest patterns 18, with inversion 0
antiparallel: mean above parallel mean 8.70 meV/Fe; sheet formula 8.70 meV/Fe
  lowest above enumerated minimum 8.70 meV/Fe; lowest patterns 72, with inversion 24
charged: mean above parallel mean 51.93 meV/Fe; sheet formula 52.13 meV/Fe
  lowest above enumerated minimum 51.93 meV/Fe; lowest patterns 18, with inversion 18
Charged example above enumerated minimum: 51.93 meV/Fe
Thermal energy at 300 K = 25.85 meV
P from 1 pm rigid Fe displacement = 0.93 uC/cm2
Ideal open-circuit field of parallel state = 8.53 MV/cm
Rough resistivity = 100 ohm cm; relaxation time = 88.5 ps
Test field = 10 kV/cm; frequency = 1 kHz
Leakage charge per half cycle, constant field = 50000 uC/cm2
Rough heat capacity = 3.0 J/(cm3 K); heating rate = 0.33 K/us
Sample = 1 mm; each blocking contact = 50 nm
Apparent relative permittivity at 1 kHz = 99997; contact formula = 100000
Apparent relative permittivity at 1 GHz = 10.00
ALL CHECKS PASSED
```
